# Why the Cahill-Pohl minimum thermal conductivity is not a lower bound: a program that tests the result

```python
# RESULT UNDER TEST: the Cahill-Pohl "minimum" thermal conductivity is not a bound.
# (A) With the same lifetime (half a period, pi/omega), a layered model of
#     independent scalar waves, with in-plane speeds r times the cross-plane
#     speeds v, has at high T
#     kappa_z / kappa_CP = F(r) = 3/(r^2-1) * (1 - arctan(s)/s), s = sqrt(r^2-1),
#     for a spherical cut-off, and r^(-2/3) for a constant-frequency cut-off.
#     In an elastic solid one shear constant sets both the cross-plane shear speed
#     and an in-plane speed, so r = 3 cannot hold for all three polarizations,
#     and the ratio is then much closer to 1.
# (B) With no lifetime assumed, a harmonic stack of perfect sheets with random
#     layer masses has kappa falling as N^(-1/2) when the number N of layers is
#     large.
# Symbols: n number density, kD Debye wave vector, T temperature, theta phase
# advance per layer in the leads, W in-plane stiffness term, omega2 = omega^2.
# Part B uses units: cross-plane spring = mean mass = layer spacing = 1.
import numpy as np
from scipy.constants import hbar, k as kB
from scipy.integrate import quad

density = 5e28
speeds = np.array([2000.0, 1200.0, 1200.0])
r = 3.0
temperature = 300.0
kD = (6 * np.pi**2 * density) ** (1 / 3)
debye_T = hbar * speeds * kD / kB
unit = kB * density ** (2 / 3) * speeds.sum()


def nodes01(count):
    x, w = np.polynomial.legendre.leggauss(count)
    return (x + 1) / 2, w / 2


def cahill_pohl(T):
    total = 0.0
    for v, theta_D in zip(speeds, debye_T):
        integral = quad(lambda x: x**3 * np.exp(x) / np.expm1(x)**2,
                        0, theta_D / T)[0]
        total += v * (T / theta_D)**2 * integral
    return (np.pi / 6) ** (1 / 3) * kB * density ** (2 / 3) * total


def kinetic_sum(ratio, T=None, constant_frequency_cutoff=False):
    """Integral of k_B C v_z^2 pi/omega over modes; v_z by finite difference.
    T=None means the classical limit, C = 1."""
    x, wx = nodes01(80)
    mu, wmu = nodes01(80)
    mu = mu[:, None]
    kmax = kD * np.ones_like(mu)
    if constant_frequency_cutoff:
        kmax = kD * ratio ** (2 / 3) / np.sqrt(ratio**2 * (1 - mu**2) + mu**2)
    k = kmax * x[None, :]
    kp, kz = k * np.sqrt(1 - mu**2), k * mu
    weight = wmu[:, None] * wx[None, :] * kmax * k**2 / (2 * np.pi**2)
    total = 0.0
    for v in speeds:
        def freq(kz_value):
            return v * np.sqrt(ratio**2 * kp**2 + kz_value**2)
        h = 1e-4 * k
        vz = (freq(kz + h) - freq(kz - h)) / (2 * h)
        omega = freq(kz)
        heat = 1.0
        if T is not None:
            half = hbar * omega / (2 * kB * T)
            heat = (half / np.sinh(half))**2
        total += np.sum(weight * kB * heat * vz**2 * np.pi / omega)
    return total


def anisotropy_factor(ratio):
    s = np.sqrt(ratio**2 - 1)
    return 3 / s**2 * (1 - np.arctan(s) / s)


# ---- Part A: same lifetime, isotropy dropped
cp_high = 0.5 * (np.pi / 6) ** (1 / 3) * unit
cp_room = cahill_pohl(temperature)
assert abs(kinetic_sum(1.0, temperature) / cp_room - 1) < 1e-5
assert abs(kinetic_sum(1.0) / cp_high - 1) < 1e-5
assert abs(cahill_pohl(50 * debye_T.max()) / cp_high - 1) < 1e-3
layered_high = kinetic_sum(r)
layered_room = kinetic_sum(r, temperature)
F = anisotropy_factor(r)
assert abs(layered_high / cp_high / F - 1) < 1e-5
for T in (20.0, 100.0, 300.0, 1000.0):
    assert kinetic_sum(r, T) < F * cahill_pohl(T)
ellipsoid_ratio = kinetic_sum(r, None, True) / cp_high
assert abs(ellipsoid_ratio / r ** (-2 / 3) - 1) < 1e-5
big = 100.0
angular = 3 * quad(lambda m: m**2 / (big**2 * (1 - m**2) + m**2)**1.5,
                   0, 1, points=[0.99, 0.999, 0.9999], limit=200)[0]
assert abs(angular / anisotropy_factor(big) - 1) < 1e-6
assert abs(angular * big**2 / 3 - 1) < 0.03   # next term is of order 1/r


# ---- Part B: stack of sheets with random masses, no lifetime assumed
def advance(far, near, theta, omega2, mass_deviation):
    """Carry the outgoing wave back through one layer."""
    return near, (2 * np.cos(theta) - omega2 * mass_deviation) * near - far


def transmission(far, near, theta):
    incoming = (far - near * np.exp(-1j * theta)) / (2j * np.sin(theta))
    return 1 / np.abs(incoming)**2


rng = np.random.default_rng(12345)
spread = 0.3                       # masses uniform in 1 - spread .. 1 + spread
variance = spread**2 / 3

# Wave propagation against inversion of the dynamical matrix with open ends
for theta0, W0 in ((0.4, 0.2), (1.3, 1.0), (2.5, 3.0)):
    om2 = W0 + 2 - 2 * np.cos(theta0)
    dev = spread * rng.uniform(-1, 1, 12)
    matrix = np.diag((1 + dev) * om2 - 2 - W0).astype(complex)
    matrix += np.diag(np.ones(11), 1) + np.diag(np.ones(11), -1)
    matrix[0, 0] += np.exp(1j * theta0)
    matrix[-1, -1] += np.exp(1j * theta0)
    green = np.linalg.inv(matrix)
    from_green = 4 * np.sin(theta0)**2 * abs(green[0, -1])**2
    far, near = np.exp(1j * theta0), 1.0 + 0j
    for d in dev[::-1]:
        far, near = advance(far, near, theta0, om2, d)
    assert abs(transmission(far, near, theta0) / from_green - 1) < 1e-8

# Mean logarithm of the transmission against the weak-disorder law
theta0, W0, test_layers, samples = 1.0, 0.5, 400, 4000
om2 = W0 + 2 - 2 * np.cos(theta0)
far = np.full(samples, np.exp(1j * theta0))
near = np.ones(samples, complex)
for _ in range(test_layers):
    far, near = advance(far, near, theta0, om2,
                        spread * rng.uniform(-1, 1, samples))
log_measured = np.mean(np.log(transmission(far, near, theta0)))
log_law = -test_layers * variance * om2**2 / (4 * np.sin(theta0)**2)
# sampling error about 1 percent, higher orders in the disorder a few percent
assert abs(log_measured / log_law - 1) < 0.06

# Mode grid, dense near W = 0 and theta = 0, where thick stacks still transmit
replicas = 32
t, wt = nodes01(36)
p, wp = nodes01(32)
W_max = 4 * np.pi * r**2           # one in-plane mode per unit cell area
W = (W_max * t**6)[:, None]
theta = (np.pi * p**3)[None, :]
omega2 = W + 4 * np.sin(theta / 2)**2
weight = ((W_max * 6 * t**5 * wt)[:, None] * (3 * np.pi * p**2 * wp)[None, :]
          / (4 * np.pi * r**2) / (2 * np.pi) * np.sin(theta) / np.sqrt(omega2))
clean_conductance = weight.sum()
band_integral = quad(lambda y: 2 * y * (np.sqrt(y**2 + 4) - y),
                     0, np.sqrt(W_max))[0] / (8 * np.pi**2 * r**2)
assert abs(clean_conductance / band_integral - 1) < 2e-3

shape = (replicas,) + omega2.shape
theta = np.broadcast_to(theta, shape).ravel()
omega2 = np.broadcast_to(omega2, shape).ravel()
weight = np.broadcast_to(weight, shape).ravel()
replica = np.repeat(np.arange(replicas), shape[1] * shape[2])
two_cos = 2 * np.cos(theta)
far, near = np.exp(1j * theta), np.ones(theta.size, complex)
layers = [2**j for j in range(4, 15)]
kappa, error = {}, {}
done = 0
# The disorder average is linear in the transmissions, so every grid point may
# draw its own masses; this lowers the statistical noise.
for N in layers:
    scaled = spread * omega2
    for _ in range(N - done):
        draw = 2 * rng.random(theta.size) - 1
        far, near = near, (two_cos - scaled * draw) * near - far
    done = N
    trans = transmission(far, near, theta)
    per_replica = N * np.bincount(replica, weight * trans, minlength=replicas)
    kappa[N] = per_replica.mean()
    error[N] = per_replica.std(ddof=1) / np.sqrt(replicas)
    # modes with transmission below 1e-12 no longer matter and would overflow
    keep = trans > 1e-12
    theta, omega2, weight = theta[keep], omega2[keep], weight[keep]
    replica, two_cos = replica[keep], two_cos[keep]
    far, near = far[keep], near[keep]

cp_reduced = cp_high / unit
assert all(kappa[N] + 5 * error[N] < cp_reduced for N in layers)
thick = [N for N in layers if N >= 256]
assert all(kappa[b] < kappa[a] for a, b in zip(thick, thick[1:]))
exponent = np.log(kappa[16384] / kappa[2048]) / np.log(8)
# statistical noise and finite thickness shift the exponent by a few hundredths
assert abs(exponent + 0.5) < 0.1
added = (16384 - 4096) / (16384 / kappa[16384] - 4096 / kappa[4096])
assert added < kappa[16384]

spacing_nm = density ** (-1 / 3) * 1e9
print(f"number density: {density:.1e} m^-3")
print("cross-plane speeds:", *[f"{v:.0f}" for v in speeds], "m/s")
print(f"in-plane to cross-plane speed ratio r: {r:.1f}")
print(f"temperature: {temperature:.0f} K")
print(f"Debye wave vector: {kD:.4e} m^-1")
print("Debye temperatures:", *[f"{x:.1f}" for x in debye_T], "K")
print(f"Cahill-Pohl, high-T limit: {cp_high:.4f} W/(m K)")
print(f"Cahill-Pohl, 300 K: {cp_room:.4f} W/(m K)")
print(f"layered, same lifetime, high-T limit: {layered_high:.4f} W/(m K)")
print(f"layered, same lifetime, 300 K: {layered_room:.4f} W/(m K)")
print(f"ratio F(r), spherical cut-off, high T: {F:.4f}")
print(f"ratio layered/Cahill-Pohl at 300 K: {layered_room / cp_room:.4f}")
print(f"ratio, constant-frequency cut-off, high T: {ellipsoid_ratio:.4f}")
print(f"F at r = {big:.0f}: {angular:.3e}; 3/r^2: {3 / big**2:.3e}")
print(f"layer mass half-spread: {spread:.2f}; variance: {variance:.4f}")
print(f"test chain: theta {theta0:.1f}, W {W0:.1f}, {test_layers} layers")
print(f"mean ln T, computed: {log_measured:.3f}; law: {log_law:.3f}")
print(f"conductivity unit k_B n^(2/3) sum v: {unit:.4f} W/(m K)")
print(f"Cahill-Pohl in this unit: {cp_reduced:.4f}")
print(f"clean-stack conductance, reduced: {clean_conductance:.5f}")
print(f"layer spacing n^(-1/3): {spacing_nm:.4f} nm")
print("random stack, classical: layers, kappa and std. error in W/(m K)")
for N in layers:
    print(f"  {N:6d}  {kappa[N] * unit:.5f} +- {error[N] * unit:.5f}")
print(f"thickness of 16384 layers: {16384 * spacing_nm:.0f} nm")
print(f"ratio to Cahill-Pohl, 16384 layers: {kappa[16384] / cp_reduced:.4f}")
print(f"thickness exponent, 2048 to 16384 layers: {exponent:.3f}")
print(f"kappa of layers added from 4096 to 16384: {added * unit:.5f} W/(m K)")
print("all good")
```

Running it gives:

```
number density: 5.0e+28 m^-3
cross-plane speeds: 2000 1200 1200 m/s
in-plane to cross-plane speed ratio r: 3.0
temperature: 300 K
Debye wave vector: 1.4360e+10 m^-1
Debye temperatures: 219.4 131.6 131.6 K
Cahill-Pohl, high-T limit: 0.3323 W/(m K)
Cahill-Pohl, 300 K: 0.3275 W/(m K)
layered, same lifetime, high-T limit: 0.0704 W/(m K)
layered, same lifetime, 300 K: 0.0679 W/(m K)
ratio F(r), spherical cut-off, high T: 0.2118
ratio layered/Cahill-Pohl at 300 K: 0.2072
ratio, constant-frequency cut-off, high T: 0.4807
F at r = 100: 2.953e-04; 3/r^2: 3.000e-04
layer mass half-spread: 0.30; variance: 0.0300
test chain: theta 1.0, W 0.5, 400 layers
mean ln T, computed: -8.563; law: -8.536
conductivity unit k_B n^(2/3) sum v: 0.8245 W/(m K)
Cahill-Pohl in this unit: 0.4030
clean-stack conductance, reduced: 0.05288
layer spacing n^(-1/3): 0.2714 nm
random stack, classical: layers, kappa and std. error in W/(m K)
      16  0.02815 +- 0.00035
      32  0.03160 +- 0.00058
      64  0.03425 +- 0.00078
     128  0.03290 +- 0.00080
     256  0.03063 +- 0.00105
     512  0.02480 +- 0.00089
    1024  0.01994 +- 0.00079
    2048  0.01508 +- 0.00090
    4096  0.01118 +- 0.00090
    8192  0.00775 +- 0.00053
   16384  0.00555 +- 0.00044
thickness of 16384 layers: 4447 nm
ratio to Cahill-Pohl, 16384 layers: 0.0167
thickness exponent, 2048 to 16384 layers: -0.481
kappa of layers added from 4096 to 16384: 0.00475 W/(m K)
all good
```
